# Why Water Replaces Nitrogen on Silicon: Energetics of Silylamine Hydrolysis: verification in Python

```python
"""
Result under test: SiH3NH2 + H2O -> SiH3OH + NH3 is exothermic at 0 K,
    dH0 = dE + dZPE < 0,
where dE is the change of electronic energy and dZPE that of the harmonic
zero-point energy. The same comparison in terms of bond strengths: with
    A(R) = D(R-OH) - D(R-NH2)   (D = bond dissociation energy)
the order is A(SiH3) > A(H) > A(CH3), so carbon behaves oppositely.
Small basis "3-21G+d": 3-21G plus the d functions of 6-31G* on heavy atoms.
It serves Hartree-Fock geometries, vibrations and the CCSD(T) correction.
Main energies: frozen-core MP2, triple zeta with diffuse functions on C, N, O.
Starting lengths are given in angstrom. Coordinates, gradients and Hessians are
in atomic units, tabulated energies and vibrational quanta in eV, masses in
atomic mass units and moments of inertia in SI units.
"""
import os
for variable in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS", "MKL_NUM_THREADS"):
    os.environ[variable] = "1"
from functools import lru_cache, partial
import numpy as np
from scipy import constants as sc
from scipy.linalg import null_space
from pyscf import gto, scf, mp, cc, hessian, lib
from pyscf.data import radii
from pyscf.hessian import thermo

lib.num_threads(1)
report = partial(print, flush=True)
BOHR = sc.physical_constants["Bohr radius"][0]
HARTREE = sc.physical_constants["Hartree energy"][0]
EV = HARTREE / sc.e
ANG = BOHR * 1e10
KJ = sc.e * sc.N_A / 1000
KB = sc.k / sc.e
CORE = {"Si": 5, "C": 1, "N": 1, "O": 1, "H": 0}


@lru_cache(maxsize=None)
def small_shells(symbol, with_d):
    shells = list(gto.basis.load("3-21g", symbol))
    if with_d and symbol != "H":
        shells += [b for b in gto.basis.load("6-31g*", symbol) if b[0] == 2]
    return shells


def small_basis(symbols, silicon_d=True):
    return {s: small_shells(s, silicon_d or s != "Si") for s in set(symbols)}


def diffuse_basis(symbols, family):
    """Diffuse functions on C, N and O only."""
    return {s: family + "d" if s in ("C", "N", "O") else family
            for s in set(symbols)}


def build(center, r_center_h, partner, r_bond, r_partner_h, angle, azimuths,
          twist=0):
    """Starting geometry: center at origin, partner on the z axis."""
    symbols = [center, partner]
    xyz = [[0, 0, 0], [0, 0, r_bond]]
    if center != "H":
        for phi in np.radians([twist, twist + 120, twist + 240]):
            s = np.sqrt(8) / 3
            xyz.append([r_center_h * s * np.cos(phi),
                        r_center_h * s * np.sin(phi), -r_center_h / 3])
            symbols.append("H")
    theta = np.radians(angle)
    for phi in np.radians(azimuths):
        xyz.append([r_partner_h * np.sin(theta) * np.cos(phi),
                    r_partner_h * np.sin(theta) * np.sin(phi),
                    r_bond - r_partner_h * np.cos(theta)])
        symbols.append("H")
    return symbols, np.array(xyz, dtype=float) / ANG


def molecule(symbols, xyz, basis=None):
    electrons = sum(gto.charge(s) for s in symbols)
    return gto.M(atom=list(zip(symbols, xyz.tolist())), unit="Bohr",
                 basis=basis or small_basis(symbols), spin=electrons % 2,
                 verbose=0)


def hartree_fock(mol):
    return scf.UHF(mol) if mol.spin else scf.RHF(mol)


def spring_hessian(symbols, xyz):
    """Crude pair-spring curvature that starts the optimizer."""
    n = len(symbols)
    h = 0.03 * np.eye(3 * n)
    for i in range(n):
        for j in range(i):
            d = xyz[i] - xyz[j]
            r = np.linalg.norm(d)
            r0 = sum(radii.COVALENT[gto.charge(symbols[k])] for k in (i, j))
            v = np.zeros((n, 3))
            v[i], v[j] = d / r, -d / r
            h += 0.4 * np.exp(-1.5 * (r - r0)) * np.outer(v, v)
    return h


def relax(symbols, xyz, tolerance):
    """Return geometry, gradient and estimated energy left to gain."""
    scanner = hartree_fock(molecule(symbols, xyz)).nuc_grad_method().as_scanner()
    h = spring_hessian(symbols, xyz)
    old_gradient = None
    for _ in range(30):
        gradient = scanner(molecule(symbols, xyz))[1].ravel()
        if old_gradient is not None:
            y = gradient - old_gradient
            if y @ step > 1e-10:
                hs = h @ step
                h += np.outer(y, y) / (y @ step) - np.outer(hs, hs) / (step @ hs)
        step = -np.linalg.solve(h, gradient)
        if abs(gradient).max() < tolerance:
            return xyz, gradient, -0.5 * gradient @ step * EV
        step *= min(1.0, 0.3 / abs(step).max())
        xyz = xyz + step.reshape(-1, 3)
        old_gradient = gradient
    raise RuntimeError("geometry optimization did not converge")


def vibrations(mf):
    """Curvatures and modes with translations and rotations removed."""
    mol = mf.mol
    mass = mol.atom_mass_list(isotope_avg=True)
    hess4 = mf.Hessian().kernel()
    hess = hess4.transpose(0, 2, 1, 3).reshape(3 * mol.natm, -1)
    root = np.repeat(np.sqrt(mass), 3)
    r = mol.atom_coords()
    r = r - mass @ r / mass.sum()
    rigid = []
    for axis in np.eye(3):
        rigid.append(np.tile(axis, mol.natm) * root)
        rigid.append(np.cross(axis, r).ravel() * root)
    free = null_space(np.array(rigid))
    values, vectors = np.linalg.eigh(free.T @ (hess / np.outer(root, root)) @ free)
    return values, (free @ vectors) / root[:, None], hess, hess4


def mp2_energy(symbols, xyz, basis=None, fitted=True):
    """Frozen-core MP2 energy in eV."""
    mf = hartree_fock(molecule(symbols, xyz, basis))
    if fitted:
        mf = mf.density_fit()
    mf.run()
    assert mf.converged
    return mp.MP2(mf, frozen=sum(CORE[s] for s in symbols)).run().e_tot * EV


def change(table, group="SiH3"):
    return (table[group + "OH"] + table["NH3"]
            - table[group + "NH2"] - table["H2O"])


# Silylamine has a second candidate, used if the first is a torsional saddle
starts = {
    "SiH3NH2": [build("Si", 1.477, "N", 1.724, 0.998, 120, [75, 285]),
                build("Si", 1.477, "N", 1.720, 0.996, 124, [90, 270], 30)],
    "SiH3OH": [build("Si", 1.473, "O", 1.647, 0.946, 119, [180])],
    "H2O": [build("H", 0, "O", 0.947, 0.947, 105.5, [0])],
    "NH3": [build("H", 0, "N", 1.002, 1.002, 107.2, [57.4, -57.4])],
    "CH3NH2": [build("C", 1.085, "N", 1.453, 1.001, 110.7, [60, 300])],
    "CH3OH": [build("C", 1.083, "O", 1.400, 0.946, 109.5, [180])],
}
# Chosen round radical geometries; the radicals cancel from reaction energies
radicals = {"OH": build("H", 0, "O", 0.97, 0, 0, []),
            "NH2": build("H", 0, "N", 1.02, 1.02, 103, [0])}
MAIN = ["SiH3NH2", "SiH3OH", "H2O", "NH3"]

# Minima, vibrational quanta and zero-point energies
geom, fields, quanta, hess_data, zpe, left = {}, {}, {}, {}, {}, {}
for name, candidates in starts.items():
    for symbols, xyz in candidates:
        xyz, gradient, left[name] = relax(symbols, xyz,
                                          1e-3 if name in MAIN else 3e-3)
        mf = hartree_fock(molecule(symbols, xyz)).run()
        assert mf.converged
        if name not in MAIN:
            break
        curvature, modes, hess, hess4 = vibrations(mf)
        if curvature[0] > 0:
            break
    geom[name], fields[name] = (symbols, xyz), mf
    if name in MAIN:
        assert curvature[0] > 0, name + " is not a minimum"
        left[name] = 0.5 * ((modes.T @ gradient)**2 / curvature).sum() * EV
        omega = np.sqrt(curvature * HARTREE / (BOHR**2 * sc.atomic_mass))
        quanta[name] = sc.hbar * omega / sc.e
        zpe[name] = quanta[name].sum() / 2
        hess_data[name] = (hess, hess4)
        wave = quanta[name][0] * sc.e / (sc.h * sc.c * 100)
        report(f"zero-point energy {name}: {zpe[name]:.4f} eV")
        report(f"lowest wavenumber {name}: {wave:.0f} cm^-1")
assert max(left.values()) < 0.01


def distance(name):
    return np.linalg.norm(geom[name][1][0] - geom[name][1][1]) * ANG


arms = geom["SiH3NH2"][1][[0, 5, 6]] - geom["SiH3NH2"][1][1]
arms /= np.linalg.norm(arms, axis=1)[:, None]
angle_sum = sum(np.degrees(np.arccos(arms[i] @ arms[j]))
                for i, j in ((0, 1), (0, 2), (1, 2)))
report(f"largest energy left in relaxation: {max(left.values()):.5f} eV")
report(f"Si-N length in SiH3NH2: {distance('SiH3NH2'):.3f} angstrom")
report(f"Si-O length in SiH3OH: {distance('SiH3OH'):.3f} angstrom")
report(f"sum of angles at N in SiH3NH2: {angle_sum:.1f} degrees")

# Analytic curvature against finite differences of the gradient
symbols, xyz = geom["SiH3NH2"]
direction = np.random.default_rng(4).normal(size=xyz.shape)
direction /= np.linalg.norm(direction)
side = []
for sign in (1, -1):
    mf = scf.RHF(molecule(symbols, xyz + sign * 0.005 * direction))
    mf.conv_tol = 1e-11
    mf.run()
    side.append(mf.nuc_grad_method().kernel().ravel())
numeric = (side[0] - side[1]) / 0.01
analytic = hess_data["SiH3NH2"][0] @ direction.ravel()
hess_error = abs(numeric - analytic).max()
assert hess_error < 5e-4
other = thermo.harmonic_analysis(fields["SiH3NH2"].mol, hess_data["SiH3NH2"][1])
other_zpe = np.real(other["freq_wavenumber"]).sum() / 2 * 100 * sc.h * sc.c / sc.e
assert abs(other_zpe - zpe["SiH3NH2"]) < 1e-3
report(f"largest Hessian test error: {hess_error:.1e} hartree/bohr^2")

# Hartree-Fock reaction energy with and without d functions on silicon
bare = {n: fields[n].e_tot * EV for n in MAIN}
report(f"dE HF/3-21G+d: {change(bare):.3f} eV")
for name in ("SiH3NH2", "SiH3OH"):
    basis = small_basis(geom[name][0], silicon_d=False)
    bare[name] = scf.RHF(molecule(*geom[name], basis)).run().e_tot * EV
report(f"dE HF/3-21G+d, no d functions on Si: {change(bare):.3f} eV")

# Correlation in the small basis
small, small_fit, stretched, coupled = {}, {}, {}, {}
for name in MAIN:
    symbols, xyz = geom[name]
    frozen = sum(CORE[s] for s in symbols)
    small[name] = mp.MP2(fields[name], frozen=frozen).run().e_tot * EV
    ccsd = cc.CCSD(fields[name], frozen=frozen).run()
    assert ccsd.converged
    coupled[name] = (ccsd.e_tot + ccsd.ccsd_t()) * EV
    small_fit[name] = mp2_energy(symbols, xyz)
    stretched[name] = mp2_energy(symbols, 1.01 * xyz, fitted=False)
cc_shift = change(coupled) - change(small)
geometry_shift = change(stretched) - change(small)
fit_error = change(small_fit) - change(small)
assert abs(fit_error) < 0.005
report(f"dE MP2/3-21G+d: {change(small):.3f} eV")
report(f"CCSD(T) minus MP2, 3-21G+d: {cc_shift:+.3f} eV")
report(f"density-fitting error, 3-21G+d: {fit_error:+.5f} eV")
report(f"shift, all lengths +1 percent: {geometry_shift:+.4f} eV")

# Correlation in double and triple zeta bases with diffuse functions
double, triple = {}, {}
for name in MAIN:
    basis = diffuse_basis(geom[name][0], "def2-svp")
    double[name] = mp2_energy(*geom[name], basis)
report(f"dE MP2/double zeta + diffuse: {change(double):.3f} eV")
for name in MAIN:
    basis = diffuse_basis(geom[name][0], "def2-tzvp")
    triple[name] = mp2_energy(*geom[name], basis)
basis_shift = change(triple) - change(double)
electronic = change(triple) + cc_shift
zpe_change = change(zpe)
zero_kelvin = electronic + zpe_change
scale_shift = -0.1 * zpe_change
sized = sum(map(abs, (cc_shift, basis_shift, geometry_shift, scale_shift)))
report(f"dE MP2/triple zeta + diffuse: {change(triple):.3f} eV")
report(f"basis shift, double to triple zeta: {basis_shift:+.3f} eV")
report(f"composite dE: {electronic:.3f} eV")
report(f"dZPE: {zpe_change:+.4f} eV")
report(f"dH at 0 K: {zero_kelvin:.3f} eV")
report(f"dH at 0 K: {zero_kelvin * KJ:.1f} kJ/mol")
report(f"shift, frequencies -10 percent: {scale_shift:+.4f} eV")
report(f"sum of four sized shifts: {sized:.3f} eV")
assert zero_kelvin < 0 and sized < abs(zero_kelvin)

# Preference for OH over NH2, and polarity of the bonds
for name in ("CH3NH2", "CH3OH"):
    basis = diffuse_basis(geom[name][0], "def2-tzvp")
    triple[name] = mp2_energy(*geom[name], basis)
for name, (symbols, xyz) in radicals.items():
    basis = diffuse_basis(symbols, "def2-tzvp")
    triple[name] = mp2_energy(symbols, xyz, basis, fitted=False)
radical_gap = triple["OH"] - triple["NH2"]
prefer = {"SiH3": triple["SiH3NH2"] - triple["SiH3OH"] + radical_gap,
          "H": triple["NH3"] - triple["H2O"] + radical_gap,
          "CH3": triple["CH3NH2"] - triple["CH3OH"] + radical_gap}
for group in prefer:
    report(f"A({group}) = D(R-OH)-D(R-NH2), MP2: {prefer[group]:.3f} eV")
report(f"carbon analogue dE, MP2: {change(triple, 'CH3'):+.3f} eV")
assert prefer["SiH3"] > prefer["H"] > prefer["CH3"]
group_charge = {}
for name in ("SiH3NH2", "SiH3OH", "CH3NH2", "CH3OH"):
    mf = fields[name]
    charge = scf.hf.mulliken_meta(mf.mol, mf.make_rdm1(), verbose=0)[1]
    group_charge[name] = charge[[0, 2, 3, 4]].sum()
    group = name.split("H3")[0] + "H3"
    report(f"charge of {group} group in {name}: {group_charge[name]:+.3f} e")
assert group_charge["SiH3NH2"] > group_charge["CH3NH2"]
assert group_charge["SiH3OH"] > group_charge["CH3OH"]

# Ideal-gas free energies; factors common to both sides are left out
SIGMA = {"SiH3NH2": 1, "SiH3OH": 1, "H2O": 2, "NH3": 3}
mass, inertia = {}, {}
for name in MAIN:
    mol = fields[name].mol
    m = mol.atom_mass_list(isotope_avg=True)
    r = mol.atom_coords()
    r = r - m @ r / m.sum()
    tensor = np.eye(3) * (m @ (r**2).sum(axis=1)) - (r.T * m) @ r
    mass[name] = m.sum()
    inertia[name] = np.linalg.eigvalsh(tensor) * sc.atomic_mass * BOHR**2


def rotor(name, t):
    return (np.sqrt(np.pi) / SIGMA[name]
            * np.prod(np.sqrt(2 * inertia[name] * sc.k * t / sc.hbar**2)))


def vibration_free(quantum, t):
    return quantum / 2 + KB * t * np.log(-np.expm1(-quantum / (KB * t)))


def free_change(t):
    table = {n: vibration_free(quanta[n], t).sum()
             - KB * t * (1.5 * np.log(mass[n]) + np.log(rotor(n, t)))
             for n in MAIN}
    return electronic + change(table)


ROOM, BATH = 298.15, 433.15
b_const, c_const = sc.hbar**2 / (2 * inertia["NH3"][[0, 2]])
levels = 0.0
for j in range(70):
    k = np.arange(-j, j + 1)
    energy = b_const * j * (j + 1) + (c_const - b_const) * k**2
    levels += (2 * j + 1) * np.exp(-energy / (sc.k * ROOM)).sum() / SIGMA["NH3"]
assert abs(levels / rotor("NH3", ROOM) - 1) < 0.02
n = np.arange(1, 20001)
edge = 1e-8  # box edge in metres
box = {x: np.exp(-(n * np.pi * sc.hbar / edge)**2
                 / (2 * mass[x] * sc.atomic_mass * sc.k * ROOM)).sum()**3
       for x in ("H2O", "SiH3OH")}
assert abs(box["SiH3OH"] / box["H2O"]
           / (mass["SiH3OH"] / mass["H2O"])**1.5 - 1) < 2e-3
soft = quanta["SiH3NH2"][0]
ladder = np.exp(-(np.arange(20000) + 0.5) * soft / (KB * ROOM)).sum()
assert abs(-KB * ROOM * np.log(ladder) - vibration_free(soft, ROOM)) < 1e-6
for t in (ROOM, BATH):
    free = free_change(t)
    heat = free - t * (free_change(t + 0.5) - free_change(t - 0.5))
    report(f"dH at {t:.2f} K: {heat:.3f} eV")
    report(f"dG at {t:.2f} K: {free:.3f} eV")
    report(f"K at {t:.2f} K: {np.exp(-free / (KB * t)):.1e} (no unit)")
    assert free < 0
report(f"soft-mode factor 2 at {BATH:.2f} K: {KB * BATH * np.log(2):.3f} eV")

# Rough solvation: point dipole in a sphere inside a conductor
solvation = {}
for name in MAIN:
    xyz = geom[name][1] * BOHR
    radius = np.linalg.norm(xyz - xyz.mean(axis=0), axis=1).max() + 1.2e-10
    dipole = np.linalg.norm(fields[name].dip_moment(unit="AU", verbose=0))
    dipole *= sc.e * BOHR
    solvation[name] = (-dipole**2 / (8 * np.pi * sc.epsilon_0 * radius**3)) / sc.e
report(f"rough solvation shift of dE: {change(solvation):+.3f} eV")
report("finished without a failed check")
```

Printed output:

```
zero-point energy SiH3NH2: 1.4645 eV
lowest wavenumber SiH3NH2: 205 cm^-1
zero-point energy SiH3OH: 1.1283 eV
lowest wavenumber SiH3OH: 218 cm^-1
zero-point energy H2O: 0.6091 eV
lowest wavenumber H2O: 1852 cm^-1
zero-point energy NH3: 0.9885 eV
lowest wavenumber NH3: 1294 cm^-1
largest energy left in relaxation: 0.00410 eV
Si-N length in SiH3NH2: 1.722 angstrom
Si-O length in SiH3OH: 1.633 angstrom
sum of angles at N in SiH3NH2: 348.1 degrees
largest Hessian test error: 1.9e-07 hartree/bohr^2
dE HF/3-21G+d: -0.804 eV
dE HF/3-21G+d, no d functions on Si: -0.670 eV
dE MP2/3-21G+d: -0.804 eV
CCSD(T) minus MP2, 3-21G+d: +0.014 eV
density-fitting error, 3-21G+d: +0.00265 eV
shift, all lengths +1 percent: -0.0029 eV
dE MP2/double zeta + diffuse: -0.329 eV
dE MP2/triple zeta + diffuse: -0.428 eV
basis shift, double to triple zeta: -0.099 eV
composite dE: -0.414 eV
dZPE: +0.0432 eV
dH at 0 K: -0.371 eV
dH at 0 K: -35.8 kJ/mol
shift, frequencies -10 percent: -0.0043 eV
sum of four sized shifts: 0.121 eV
A(SiH3) = D(R-OH)-D(R-NH2), MP2: 0.928 eV
A(H) = D(R-OH)-D(R-NH2), MP2: 0.499 eV
A(CH3) = D(R-OH)-D(R-NH2), MP2: 0.312 eV
carbon analogue dE, MP2: +0.187 eV
charge of SiH3 group in SiH3NH2: +0.291 e
charge of SiH3 group in SiH3OH: +0.398 e
charge of CH3 group in CH3NH2: +0.097 e
charge of CH3 group in CH3OH: +0.212 e
dH at 298.15 K: -0.379 eV
dG at 298.15 K: -0.373 eV
K at 298.15 K: 2.0e+06 (no unit)
dH at 433.15 K: -0.388 eV
dG at 433.15 K: -0.369 eV
K at 433.15 K: 1.9e+04 (no unit)
soft-mode factor 2 at 433.15 K: 0.026 eV
rough solvation shift of dE: +0.060 eV
finished without a failed check
```
